# Delta labels across the 45-degree rotation between Fe(001) and MgO(001): verification in Python

```python
"""
Result under test: for states with zero in-plane wavevector, turning the cubic
axes by 45 degrees about z (Fe axes -> MgO axes) exchanges the labels Delta2 and
Delta2' and leaves Delta1, Delta1' and Delta5 unchanged.
Labels follow the characters under C2, C4, axial mirrors (containing an in-plane cube axis)
and diagonal mirrors, always referred to the cube axes of the crystal concerned.
Symbols: a = side of the common square net (nm), phi = barrier height for the
slowest mode (eV), d = barrier thickness (nm), kappa = decay constant (1/nm).
Lateral modes are eigenstates of a two-dimensional periodic layer potential.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

K = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # hbar^2/2m in eV nm^2
kT = const.k * 300 / const.e                            # eV at 300 K

# Rough inputs for a model Fe/MgO/Fe junction; the barrier height is an effective value
a, a_mgo = 0.29, 0.42
phi, d = 1.0, 1.0
width = 0.04                      # nm, Gaussian width of each model well
metal_wells = (-6.0, -3.0)        # eV, contributions to the cell average (not well depths), at net corner and net centre
barrier_wells = (-4.0, -1.5)      # eV, contributions to the cell average (not well depths), at net corner (O) and centre (Mg)


def rotation(theta):
    c, s = np.cos(theta), np.sin(theta)
    return np.array([[c, -s], [s, c]])


C2 = -np.eye(2)
C4 = np.array([[0., -1.], [1., 0.]])
AXIAL = np.array([[-1., 0.], [0., 1.]])
DIAGONAL = np.array([[0., 1.], [1., 0.]])
rotations = [np.linalg.matrix_power(C4, n) for n in range(4)]
group = rotations + [r @ AXIAL for r in rotations]
mirrors = group[4:]

# dimension, then characters under C2, C4, axial mirror, diagonal mirror
TABLE = {"Delta1": (1, 1, 1, 1, 1), "Delta1'": (1, 1, 1, -1, -1),
         "Delta2": (1, 1, -1, 1, -1), "Delta2'": (1, 1, -1, -1, 1),
         "Delta5": (2, -2, 0, 0, 0)}
CLAIM = {"Delta1": "Delta1", "Delta1'": "Delta1'", "Delta2": "Delta2'",
         "Delta2'": "Delta2", "Delta5": "Delta5"}

# ---- Symmetry of the atomic stack, built from the two conventional cells ----


def stack(shift):
    atoms = [("Fe", 0.0, np.zeros(2)), ("Fe", 0.5, np.array([0.5, 0.5]))]
    fcc = np.array([[0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])
    for name, offset in (("O", [0, 0, 0]), ("Mg", [.5, 0, 0])):
        for p in fcc + np.array(offset):
            xy = rotation(np.pi / 4) @ (np.sqrt(2) * p[:2]) + np.array(shift)
            atoms.append((name, -1.0 - p[2], xy))
    return atoms


def folded(atoms, g):
    result = set()
    for name, z, xy in atoms:
        q = np.round(np.round(g @ xy, 6) % 1.0, 6)
        result.add((name, z, float(q[0]), float(q[1])))
    return result


def count_symmetries(shift):
    atoms = stack(shift)
    return sum(folded(atoms, g) == folded(atoms, np.eye(2)) for g in group)


sym_atop, sym_shifted = count_symmetries((0, 0)), count_symmetries((0.2, 0.1))
assert sym_atop == 8 and sym_shifted < 8


def common_mirrors(theta):
    R = rotation(theta)
    return sum(any(np.allclose(R @ m @ R.T, n) for n in mirrors) for m in mirrors)


shared45, shared20 = common_mirrors(np.pi / 4), common_mirrors(np.radians(20))
assert shared45 == 4 and shared20 == 0
R45 = rotation(np.pi / 4)
for m in (AXIAL, C4 @ AXIAL @ C4.T):
    turned = R45 @ m @ R45.T
    assert np.allclose(np.diag(turned), 0)        # axial becomes diagonal

# ---- Angular functions: overlaps by sampling on a circle ----
angle = np.arange(720) * 2 * np.pi / 720
ring = np.array([np.cos(angle), np.sin(angle)])


def d_functions(points):
    x, y = points
    return np.array([x**2 - y**2, 2 * x * y])


def d_overlap(theta):
    """Rows: functions in turned axes; columns: functions in Fe axes."""
    own = d_functions(rotation(theta).T @ ring)
    return 2 * own @ d_functions(ring).T / angle.size


for degrees in (0, 17, 45, 71, 90):
    t = np.radians(degrees)
    expected = [[np.cos(2*t), np.sin(2*t)], [-np.sin(2*t), np.cos(2*t)]]
    assert np.allclose(d_overlap(t), expected, atol=1e-12)
overlap45 = d_overlap(np.pi / 4)
misorientation_leak = d_overlap(np.radians(46))[0, 0]**2

# ---- Lateral modes by plane-wave diagonalization ----
N = 5
waves = np.array([(i, j) for i in range(-N, N + 1) for j in range(-N, N + 1)])
position = {tuple(w): n for n, w in enumerate(waves)}
g1 = 2 * np.pi / a


def modes(wells, shift=(0., 0.), k=(0., 0.)):
    diff = waves[:, None, :] - waves[None, :, :]
    damping = np.exp(-(diff**2).sum(-1) * (g1 * width)**2 / 2)
    site = np.array(shift)
    V = damping * (wells[0] * np.exp(-2j * np.pi * diff @ site)
                   + wells[1] * np.exp(-2j * np.pi * diff @ (site + 0.5)))
    kinetic = K * ((g1 * waves + np.array(k))**2).sum(-1)
    return np.linalg.eigh(V + np.diag(kinetic))


def levels(wells, count=16):
    energy, vec = modes(wells)
    cuts = np.flatnonzero(np.diff(energy) > 1e-6) + 1
    parts = np.split(np.arange(energy.size), cuts)[:count]
    return [(energy[p[0]], vec[:, p]) for p in parts]


def representation(g):
    integer = np.rint(g).astype(int)
    assert np.allclose(g, integer)
    D = np.zeros((len(waves), len(waves)))
    for n, w in enumerate(waves):
        D[position[tuple(integer @ w)], n] = 1
    return D


def label_reader(theta):
    R = rotation(theta)
    ops = [representation(R @ g @ R.T) for g in (C2, C4, AXIAL, DIAGONAL)]

    def read(U):
        found = [U.shape[1]] + [np.trace(U.conj().T @ D @ U).real for D in ops]
        hits = [n for n, row in TABLE.items() if np.allclose(found, row, atol=1e-5)]
        assert len(hits) == 1, found
        return hits[0]
    return read


fe_label, mgo_label = label_reader(0.0), label_reader(np.pi / 4)
metal, barrier = levels(metal_wells), levels(barrier_wells)
for level_set in (metal, barrier):
    seen = set()
    for _, U in level_set:
        assert mgo_label(U) == CLAIM[fe_label(U)]
        seen.add(fe_label(U))
    assert seen == set(TABLE)

# ---- Selection rule at the interface ----


def weight(U, W):
    return float((abs(U.conj().T @ W)**2).sum())


largest_forbidden = 0.0
for _, U in metal:
    for _, W in barrier:
        if mgo_label(W) != CLAIM[fe_label(U)]:
            largest_forbidden = max(largest_forbidden, weight(U, W))
assert largest_forbidden < 1e-10

lowest_metal, lowest_barrier = {}, {}
for E, U in metal:
    lowest_metal.setdefault(fe_label(U), U)
for E, W in barrier:
    lowest_barrier.setdefault(mgo_label(W), (E, W))
pair = {(f, m): weight(lowest_metal[f], lowest_barrier[m][1])
        for f in ("Delta2", "Delta2'") for m in ("Delta2", "Delta2'")}
assert pair["Delta2", "Delta2'"] > 0.5 and pair["Delta2'", "Delta2"] > 0.5

shifted_ground = modes(barrier_wells, shift=(0.2, 0.1))[1][:, :1]
shifted_leak = weight(lowest_metal["Delta2"], shifted_ground)
assert shifted_leak > 1e-4            # the rule fails when the symmetry is lost

# ---- Decay constants and attenuation ----
E0 = barrier[0][0]
lateral = {m: lowest_barrier[m][0] - E0 for m in TABLE}
kappa = {m: np.sqrt((phi + lateral[m]) / K) for m in TABLE}


def transmission(kap, thickness, k_metal):
    p, q = np.exp(-kap * thickness), np.exp(kap * thickness)
    ik = 1j * k_metal
    A = np.array([[1, -1, -1, 0], [-ik, kap, -kap, 0],
                  [0, p, q, -1], [0, -kap * p, kap * q, -ik]])
    return abs(np.linalg.solve(A, np.array([-1, -ik, 0, 0]))[3])**2


k_metal = np.sqrt(5.0 / K)
for m, start in (("Delta1", 1.0), ("Delta2'", 0.2)):
    slope = np.log(transmission(kappa[m], start, k_metal)
                   / transmission(kappa[m], start + 0.1, k_metal)) / 0.1
    assert abs(slope / (2 * kappa[m]) - 1) < 2e-3   # multiple reflections remain

attenuation = {m: np.exp(-2 * kappa[m] * d) for m in TABLE}
name_error = attenuation["Delta2'"] / attenuation["Delta2"]

# ---- Size of neglected effects ----
k1 = kappa["Delta1"]
kappa_light = np.sqrt(0.4 * phi / K)
kappa_p_band = np.sqrt(4.0 / K)


def k_weight(k):
    return k * np.exp(-2 * d * (np.sqrt(k1**2 + k**2) - k1))


k_rms = np.sqrt(quad(lambda k: k**2 * k_weight(k), 0, 40)[0]
                / quad(k_weight, 0, 40)[0])
assert abs(k_rms / np.sqrt(k1 / d) - 1) < 0.15      # leading order in 1/(kappa d)
projector = sum(representation(g) for g in group) / 8
ground_k = modes(barrier_wells, k=(k_rms, 0))[1][:, 0]
outside = 1 - np.linalg.norm(projector @ ground_k)**2
ground_0 = modes(barrier_wells)[1][:, 0]
assert abs(1 - np.linalg.norm(projector @ ground_0)**2) < 1e-10

mismatch = a_mgo / np.sqrt(2) / a - 1
mismatch_unrotated = a_mgo / a - 1
xi, separation = 0.05, 1.0
spin_orbit = abs(np.linalg.eigh(np.array([[0, 1j*xi], [-1j*xi, separation]]))[1][1, 0])**2


def thermal(E):
    spread = 1 / (4 * kT * np.cosh(E / (2 * kT))**2)
    return spread * np.exp(2 * d * (k1 - np.sqrt((phi - E) / K)))


thermal_factor = quad(thermal, -20 * kT, 20 * kT, points=[0])[0]
bias = 0.1
tilted = quad(lambda z: np.sqrt((phi - bias * z / d) / K), 0, d)[0]
bias_factor = np.exp(2 * (k1 * d - tilted))

# ---- Output ----
print(f"Net side a (rough input): {a:.2f} nm")
print(f"MgO cube edge (rough input): {a_mgo:.2f} nm")
print(f"Barrier height, thickness: {phi:.1f} eV, {d:.1f} nm")
print(f"Well width: {width:.2f} nm")
print(f"Metal wells, contribution to cell average, corner, centre: {metal_wells[0]}, {metal_wells[1]} eV")
print(f"Barrier wells, contribution to cell average, corner, centre: {barrier_wells[0]}, {barrier_wells[1]} eV")
print(f"Stack symmetries, Fe above O: {sym_atop}")
print(f"Stack symmetries, shifted (0.2,0.1)a: {sym_shifted}")
print(f"Shared mirrors at 45 deg, 20 deg: {shared45}, {shared20}")
print("Overlaps at 45 deg, MgO function with Fe function:")
print(f"  X2-Y2 with x2-y2, 2xy: {abs(overlap45[0,0]):.3f}, {overlap45[0,1]:.3f}")
print(f"  2XY with x2-y2, 2xy: {overlap45[1,0]:.3f}, {abs(overlap45[1,1]):.3f}")
print(f"Levels labelled, metal and barrier: {len(metal)}, {len(barrier)}")
print("Barrier modes: Fe label, MgO label, E_n-E_0 (eV), kappa (1/nm), exp(-2 kappa d)")
for f in TABLE:
    m = CLAIM[f]
    assert fe_label(lowest_barrier[m][1]) == f
    print(f"  {f:8s}{m:8s}{lateral[m]:7.2f} {kappa[m]:6.2f} {attenuation[m]:.2e}")
print("Squared overlaps of lowest modes (Fe label, MgO label):")
for (f, m), value in pair.items():
    print(f"  {f:8s}{m:8s}{value:.4f}")
print(f"Forbidden overlaps all below 1e-10: {largest_forbidden < 1e-10}")
print(f"Fe Delta2 with slowest mode, shifted barrier: {shifted_leak:.2e}")
print(f"Fe Delta2: true / equal-name attenuation: {name_error:.2e}")
print("Neglected effects (rough inputs):")
print(f"  Delta1 kappa with mass 0.4 m_e: {kappa_light:.2f} 1/nm")
print(f"  Delta1 attenuation with mass 0.4 m_e: {np.exp(-2*kappa_light*d):.2e}")
print(f"  Delta5 kappa, p band 4 eV below: {kappa_p_band:.2f} 1/nm")
print(f"  Delta5 attenuation, p band: {np.exp(-2*kappa_p_band*d):.2e}")
print(f"  rms in-plane wavevector, free lateral motion: {k_rms:.2f} 1/nm")
print(f"  rms wavevector / zone edge, free lateral motion: {k_rms*a/np.pi:.2f}")
print(f"  non-Delta1 weight of slowest mode there: {outside:.2e}")
print(f"  leak for 1 deg misorientation: {100*misorientation_leak:.2f} %")
print(f"  mismatch of rounded edges, rotated (unreliable), unrotated: {100*mismatch:.1f} %, {100*mismatch_unrotated:.0f} %")
print(f"  spin-orbit energy, level separation: {xi:.2f}, {separation:.1f} eV")
print(f"  spin-orbit admixture, same-spin part only: {100*spin_orbit:.2f} %")
print(f"  Delta1 energy-averaging factor at 300 K: {thermal_factor:.3f}")
print(f"  bias, field: {bias:.1f} V, {10*bias/d:.1f} MV/cm")
print(f"  Delta1 change of exponential factor alone at bias: {bias_factor:.2f}")
print("ALL CHECKS PASSED")
```

Output:

```
Net side a (rough input): 0.29 nm
MgO cube edge (rough input): 0.42 nm
Barrier height, thickness: 1.0 eV, 1.0 nm
Well width: 0.04 nm
Metal wells, contribution to cell average, corner, centre: -6.0, -3.0 eV
Barrier wells, contribution to cell average, corner, centre: -4.0, -1.5 eV
Stack symmetries, Fe above O: 8
Stack symmetries, shifted (0.2,0.1)a: 1
Shared mirrors at 45 deg, 20 deg: 4, 0
Overlaps at 45 deg, MgO function with Fe function:
  X2-Y2 with x2-y2, 2xy: 0.000, 1.000
  2XY with x2-y2, 2xy: -1.000, 0.000
Levels labelled, metal and barrier: 16, 16
Barrier modes: Fe label, MgO label, E_n-E_0 (eV), kappa (1/nm), exp(-2 kappa d)
  Delta1  Delta1     0.00   5.12 3.55e-05
  Delta1' Delta1'   95.41  50.30 2.02e-44
  Delta2  Delta2'   24.21  25.72 4.54e-23
  Delta2' Delta2    40.24  32.90 2.64e-29
  Delta5  Delta5    20.98  24.02 1.37e-21
Squared overlaps of lowest modes (Fe label, MgO label):
  Delta2  Delta2  0.0000
  Delta2  Delta2' 0.9996
  Delta2' Delta2  0.9996
  Delta2' Delta2' 0.0000
Forbidden overlaps all below 1e-10: True
Fe Delta2 with slowest mode, shifted barrier: 6.51e-03
Fe Delta2: true / equal-name attenuation: 1.72e+06
Neglected effects (rough inputs):
  Delta1 kappa with mass 0.4 m_e: 3.24 1/nm
  Delta1 attenuation with mass 0.4 m_e: 1.53e-03
  Delta5 kappa, p band 4 eV below: 10.25 1/nm
  Delta5 attenuation, p band: 1.26e-09
  rms in-plane wavevector, free lateral motion: 2.48 1/nm
  rms wavevector / zone edge, free lateral motion: 0.23
  non-Delta1 weight of slowest mode there: 3.02e-03
  leak for 1 deg misorientation: 0.12 %
  mismatch of rounded edges, rotated (unreliable), unrotated: 2.4 %, 45 %
  spin-orbit energy, level separation: 0.05, 1.0 eV
  spin-orbit admixture, same-spin part only: 0.25 %
  Delta1 energy-averaging factor at 300 K: 1.033
  bias, field: 0.1 V, 1.0 MV/cm
  Delta1 change of exponential factor alone at bias: 1.30
ALL CHECKS PASSED
```
